# Zero-Field Splitting of a Triplet from Second-Order Spin-Orbit Coupling

A molecule or transition-metal ion in a triplet state with no orbital degeneracy has three levels that coincide as long as the Hamiltonian contains no spin. Spin-orbit coupling can separate them even without a magnetic field, provided the symmetry is low enough; in a cubic environment the three directions are equivalent and the levels stay together. The separation is described by a spin Hamiltonian \(\sum_{kl}D_{kl}S_kS_l\), although the coupling itself is linear in each electron's spin. The quadratic form arises because the coupling acts twice, through excited states, and the spin of the intermediate state determines how it enters.

Let \(H_0\) be real and spin-free. Its ground level consists of the \(2S+1\) states \(|0SM\rangle\), with one real orbital state and a finite gap to all other levels. The perturbation is an effective one-electron spin-orbit operator,

\[
H_{\rm SO}=\sum_k V^k_k,\qquad V^k_m=\sum_i h_k(i)\,s_m(i),\qquad k,m\in\{x,y,z\}.
\]

The upper index labels the orbital component and the lower one the spin component. Spins are in units of \(\hbar\), so \(h_k\) is an energy. Each \(h_k\) is Hermitian and, like orbital angular momentum, purely imaginary in real orbitals. Direct spin-spin coupling, which can also split a triplet, is left out.

Let \(P_0\) project on the ground level and \(P_b\) on an excited multiplet \(b\) of spin \(S_b\), at \(\Delta_b=E_b-E_0>0\). In first order, \(P_0V^k_mP_0\) is proportional to \(S_m\), with a factor fixed by \(\langle0SS|V^k_z|0SS\rangle\). This expectation value is real because \(V^k_z\) is Hermitian, and imaginary because the state is real and \(h_k\) is imaginary. It therefore vanishes, and the leading term is

\[
H_{\rm eff}=-\sum_b\frac{1}{\Delta_b}\sum_{kl}P_0V^k_kP_bV^l_lP_0 .
\tag{1}
\]

All members of a multiplet share one denominator, since \(H_0\) does not contain spin.

The spin dependence of (1) follows from rotational symmetry. For a fixed orbital component, the three operators \(V_m\) form a vector under total spin, \([S_m,V_k]=i\sum_l\epsilon_{mkl}V_l\). Write \(T_k=P_0V_kP_b\), and let \(S'_m\) be the spin matrices of multiplet \(b\). Placing the commutator between the projectors gives

\[
S_mT_k-i\sum_l\epsilon_{mkl}T_l=T_kS'_m .
\]

The matrices \((L_m)_{kl}=-i\epsilon_{mkl}\) are angular momentum matrices for spin 1, acting on the Cartesian index. If \(T_x,T_y,T_z\) are stacked into a column \(T\), the relation reads

\[
(S_m+L_m)\,T=T\,S'_m .
\tag{2}
\]

Thus \(T\) carries the multiplet \(S_b\) into the part of the product space \(1\otimes S\) that has total angular momentum \(S_b\). That space contains \(S-1\), \(S\) and \(S+1\), once each for \(S\ge1\), so no other excited spin contributes.

Define \(K=\sum_mL_mS_m\). Squaring \(\mathbf S+\mathbf L\), with \(\mathbf L^2=2\), gives

\[
KT=\tfrac12\left[S_b(S_b+1)-S(S+1)-2\right]T .
\]

The eigenvalues are \(-(S+1)\), \(-1\) and \(S\) for \(S_b=S-1\), \(S\) and \(S+1\). By Schur's lemma, two maps that satisfy (2) for the same \(S_b\) differ only by a number. The columns belonging to different orbital components are therefore \(T^k=Y_k\tau\), where \(\tau\) preserves norms and \(Y_k\) contains the orbital information. Since \(\tau\tau^\dagger\) is the projector \(\Pi\) on the corresponding eigenspace of \(K\),

\[
P_0V^k_mP_bV^l_nP_0=Y_kY_l^*\,(\Pi_{S_b})_{mn}.
\tag{3}
\]

Each element \((\Pi_{S_b})_{mn}\) is itself an operator on the ground spin.

To write the projectors in terms of \(\mathbf S\), note first that

\[
K_{kl}=-i\sum_m\epsilon_{mkl}S_m=-[S_k,S_l]=S_lS_k-S_kS_l .
\]

For the square, \(\sum_p\epsilon_{mkp}\epsilon_{npl}=\delta_{ml}\delta_{kn}-\delta_{mn}\delta_{kl}\), hence

\[
(K^2)_{kl}=-\sum_{mnp}\epsilon_{mkp}\epsilon_{npl}S_mS_n=S(S+1)\delta_{kl}-S_lS_k .
\]

A projector on one eigenvalue is the product of the factors that remove the other two, divided by its value on the wanted one. For \(S_b=S\),

\[
\Pi_S=\frac{(K-S)(K+S+1)}{(-1-S)\,S}=\frac{S(S+1)-K-K^2}{S(S+1)},\qquad
(\Pi_S)_{kl}=\frac{S_kS_l}{S(S+1)} .
\]

For \(S_b=S-1\) the denominator is \((-S)(-2S-1)=S(2S+1)\), and

\[
(\Pi_{S-1})_{kl}=\frac{[K^2+(1-S)K-S]_{kl}}{S(2S+1)}
=\frac{S^2\delta_{kl}-S\,S_lS_k+(S-1)S_kS_l}{S(2S+1)} .
\]

For \(S_b=S+1\) the denominator is \((S+1)(2S+1)\), and

\[
\begin{aligned}
(\Pi_{S+1})_{kl}&=\frac{[K^2+(S+2)K+S+1]_{kl}}{(S+1)(2S+1)}\\
&=\frac{(S+1)^2\delta_{kl}+(S+1)S_lS_k-(S+2)S_kS_l}{(S+1)(2S+1)} .
\end{aligned}
\]

The excited states can be chosen real. Matrix elements of \(h_k\) combined with the real matrices \(s_z\) or \(s_\pm\) are then imaginary, so \(Y_kY_l^*\) is real and symmetric in \(k\) and \(l\). In (1) the antisymmetric part of \(\Pi_{kl}\), which is linear in spin, cancels. What remains is the symmetrized product \(\tfrac12(S_kS_l+S_lS_k)\), with coefficients

\[
\frac{1}{S(S+1)},\qquad -\frac{1}{S(2S+1)},\qquad -\frac{1}{(S+1)(2S+1)}
\tag{4}
\]

for \(S_b=S\), \(S-1\) and \(S+1\). In the last two cases the signs come from \(-S+(S-1)=-1\) and \((S+1)-(S+2)=-1\).

It remains to replace \(Y_k\) by matrix elements that can be calculated. Use the member \(M=S_b\) of each excited multiplet and set

\[
m_k=\begin{cases}
\langle0SS|V^k_z|b\,S\,S\rangle,&S_b=S,\\
\langle0SS|V^k_+|b\,S{-}1\,S{-}1\rangle,&S_b=S-1,\\
\langle0SS|V^k_-|b\,S{+}1\,S{+}1\rangle,&S_b=S+1,
\end{cases}
\]

where \(V_\pm=V_x\pm iV_y\), without the factors \(\mp1/\sqrt2\) of spherical tensor components. In \(|SS\rangle\) one has \(\langle S_z^2\rangle=S^2\), \(\langle S_x^2\rangle=\langle S_y^2\rangle=S/2\) and \(\langle S_xS_y\rangle=-\langle S_yS_x\rangle=iS/2\). For equal spins, (3) gives

\[
m_km_l^*=Y_kY_l^*\langle(\Pi_S)_{zz}\rangle=\frac{S}{S+1}\,Y_kY_l^* .
\]

For \(S_b=S-1\), the product \(V^k_+P_bV^l_-\) selects \(\Pi_{xx}+\Pi_{yy}-i\Pi_{xy}+i\Pi_{yx}\). The diagonal pair and the off-diagonal pair each contribute \((2S-1)/(2S+1)\), so

\[
m_km_l^*=\frac{2(2S-1)}{2S+1}\,Y_kY_l^* .
\]

For \(S_b=S+1\), the product \(V^k_-P_bV^l_+\) reverses the signs of the off-diagonal terms, and

\[
m_km_l^*=\frac{(2S^2+3S+2)+(2S^2+3S)}{(S+1)(2S+1)}\,Y_kY_l^*=2\,Y_kY_l^* ,
\]

because the numerator is \(2(S+1)(2S+1)\). Dividing the coefficients (4) by these ratios and including the minus sign of (1) gives

\[
\begin{aligned}
D^{(S)}_{kl}&=-\frac{1}{S^2}\sum_{b:\,S_b=S}\frac{m_km_l^*}{\Delta_b},\\
D^{(S-1)}_{kl}&=+\frac{1}{2S(2S-1)}\sum_{b:\,S_b=S-1}\frac{m_km_l^*}{\Delta_b},\\
D^{(S+1)}_{kl}&=+\frac{1}{2(S+1)(2S+1)}\sum_{b:\,S_b=S+1}\frac{m_km_l^*}{\Delta_b}.
\end{aligned}
\tag{5}
\]

The terms with \(\delta_{kl}\) shift all levels together. With \(D\) the sum of the three tensors,

\[
H_{\rm eff}=\sum_{kl}D_{kl}S_kS_l-S^2\,{\rm tr}\,D^{(S-1)}-(S+1)^2\,{\rm tr}\,D^{(S+1)} .
\tag{6}
\]

For a triplet the prefactors in (5) are \(-1\), \(+\tfrac12\) and \(+\tfrac1{12}\). They belong to the matrix elements defined above; another choice of spin component or normalization would change the numbers but not the tensor.

For \(S=\tfrac12\) there is no \(S-1\) multiplet, so the apparent divergence of its prefactor never enters. Moreover, \(\tfrac12(S_kS_l+S_lS_k)=\tfrac14\delta_{kl}\), and the remaining terms give a common shift. A doublet is not split.

The signs have a direct meaning when a triplet ground level is coupled to one excited triplet, singlet or quintet through a single component \(h_k\). Equations (5) and (6) then give

\[
-\frac{|m_k|^2}{\Delta}S_k^2,\qquad
\frac{|m_k|^2}{2\Delta}(S_k^2-1),\qquad
\frac{|m_k|^2}{12\Delta}(S_k^2-4).
\]

An excited triplet lowers the components \(S_k=\pm1\) and leaves \(S_k=0\) untouched. A singlet does the reverse. A quintet lowers all three, but \(S_k=0\) by \(|m_k|^2/3\Delta\) and \(S_k=\pm1\) by the smaller amount \(|m_k|^2/4\Delta\).

The singlet prefactor can be checked by hand with two electrons in orbitals \(a\) and \(b\) of equal energy. Let \(h_{ba}=-h_{ab}\) be the element of \(h_z\). Acting on \(a^\dagger_\uparrow a^\dagger_\downarrow|{\rm vac}\rangle\), \(V^z_+\) gives \(h_{ba}\) times the triplet \(a^\dagger_\uparrow b^\dagger_\uparrow|{\rm vac}\rangle\). Acting on \(b^\dagger_\uparrow b^\dagger_\downarrow|{\rm vac}\rangle\), it gives \(-h_{ab}=h_{ba}\) times the same state. The singlet \((a^2+b^2)/\sqrt2\) therefore has \(|m_z|^2=2|h_{ab}|^2\), while \((a^2-b^2)/\sqrt2\) does not couple. Equation (5) predicts \(D_{zz}=|h_{ab}|^2/\Delta\). Directly, \(V^z_z\) connects the \(M=0\) triplet to the plus combination with an element of magnitude \(|h_{ab}|\), so this component is lowered by \(|h_{ab}|^2/\Delta\) and the other two are not. The results agree.

A model \(d\) shell with four electrons contains all three classes of excited state. The orbital energies are 0 for \(xy\), 3000 for \(yz\), 4000 for \(xz\), 22000 for \(z^2\) and 24000 for \(x^2-y^2\), all in \(\mathrm{cm^{-1}}\), and \(h_k=\zeta L_k\) with \(\zeta=400\ \mathrm{cm^{-1}}\), where \(L_k\) is now the orbital angular momentum in the \(d\) shell. The repulsion has the Kanamori form: \(U\) for two electrons in one orbital, \(U'=U-2J\) between orbitals, and \(J=2500\ \mathrm{cm^{-1}}\) for exchange and pair hopping. At fixed electron number \(U'\) shifts all energies equally, and it is set to zero. All 210 determinants are kept. The results solve this model within its five orbitals; they do not describe a particular ion.

The ground state is a triplet with weight 0.995 on \(xy^2\,xz\,yz\). The state contributing most among the excited triplets corresponds to moving an electron from \(xy\) to \(yz\). Since \(L_y=-i(z\partial_x-x\partial_z)\) turns \(xy\) into \(-i\,yz\), the orbital element has magnitude \(\zeta\). The moved electron has spin down, so a single-configuration estimate is \(|m_y|^2=(\zeta/2)^2=40000\ \mathrm{cm^{-2}}\) with \(\Delta=3000\ \mathrm{cm^{-1}}\). The full calculation gives 39042 and 2964, hence

\[
D_{yy}\ \text{from this state}=-\frac{39042}{2964}\ \mathrm{cm^{-1}}=-13.2\ \mathrm{cm^{-1}} .
\]

The strongest singlet lies at \(8089\ \mathrm{cm^{-1}}\) and contributes

\[
D_{zz}=\frac12\,\frac{228877}{8089}\ \mathrm{cm^{-1}}=14.1\ \mathrm{cm^{-1}} .
\]

It is not the lowest singlet, which lies at \(4728\ \mathrm{cm^{-1}}\). The two-orbital case shows how a low singlet can couple weakly: pair hopping places the uncoupled minus combination below the coupled plus combination. Here the orbital energies differ and further configurations mix in, so that case is a guide and not a calculation of these two states.

One quintet contributes, with \(xy\), \(xz\), \(yz\) and \(x^2-y^2\) singly occupied. For normalized orbitals, the element of \(L_z\) between \(xy\) and \(x^2-y^2\) has magnitude 2. A single-configuration ground state would therefore give \(|m_z|^2=(2\zeta)^2=640000\ \mathrm{cm^{-2}}\). The mixed ground state gives 575743, and

\[
D_{zz}=\frac1{12}\,\frac{575743}{11757}\ \mathrm{cm^{-1}}=4.1\ \mathrm{cm^{-1}} .
\]

Its squared matrix element is about fifteen times that of the strongest triplet, yet its contribution is less than a third as large in magnitude. The prefactor and the larger gap together account for this.

Summing all states gives these diagonal elements in \(\mathrm{cm^{-1}}\); the off-diagonal ones vanish in this orthorhombic field.

| Excited spin | \(D_{xx}\) | \(D_{yy}\) | \(D_{zz}\) |
|---|---|---|---|
| 0 | 10.9 | 11.7 | 22.1 |
| 1 | −18.1 | −21.8 | −6.6 |
| 2 | 0.0 | 0.0 | 4.1 |
| Total | −7.2 | −10.1 | 19.6 |

A multiple of the unit tensor shifts the triplet without splitting it. The splitting is therefore expressed by \(D(S_z^2-\tfrac23)+E(S_x^2-S_y^2)\), where

\[
D=D_{zz}-\tfrac12(D_{xx}+D_{yy})=19.6+8.7=28.3\ \mathrm{cm^{-1}},
\]

\[
E=\tfrac12(D_{xx}-D_{yy})=\tfrac12(-7.2+10.1)\ \mathrm{cm^{-1}}\approx1.5\ \mathrm{cm^{-1}} .
\]

These are about 850 GHz and 44 GHz. Singlets, triplets and quintets supply 10.9, 13.3 and 4.1 \(\mathrm{cm^{-1}}\) of \(D\). Triplets and singlets push individual tensor elements in opposite directions, but here both make \(D\) positive: the triplet elements are most negative along \(x\) and \(y\), and the singlet element is largest along \(z\).

The level with \(S_z=0\) is lowest, and the other two lie above it by \(D-E=26.8\) and \(D+E=29.7\ \mathrm{cm^{-1}}\). Diagonalizing \(H_0+H_{\rm SO}\) in the same determinant space gives 31.6 and 34.6 \(\mathrm{cm^{-1}}\). The larger discrepancy is 16% of the larger second-order splitting, so second order gives the right pattern here but not an accurate \(D\).

The discrepancy can be traced by multiplying the coupling by \(\lambda\) and dividing the splittings by \(\lambda^2\). The relative deviation is then 1.6% at \(\lambda=0.1\) and 0.8% at \(\lambda=0.05\). It falls in proportion to \(\lambda\), which identifies the leading omission as third order. The expansion needs couplings small compared with the gaps, and it fails when an excited level that couples to the ground level approaches it. If the ground level is orbitally degenerate, the first-order term need not vanish and a spin Hamiltonian for \(S\) alone is no longer sufficient.

The separate contributions in (5), with the constants in (6), were also tested against a direct evaluation of (1) that does not use the spin-adapted sums. The test covered two triplet ground levels: this model and one without spatial symmetry, whose tensor has off-diagonal elements. The numerical output lists both tensors.

## Calculated quantities

```
Orbital energies xy, xz, yz, z2, x2-y2 (cm^-1): [    0.  4000.  3000. 22000. 24000.]
Hund exchange J = 2500 cm^-1, zeta = 400 cm^-1
Number of determinants: 210
Weight of xy^2 xz yz in the ground triplet: 0.9947
Prefactor for singlets: +0.500000
Prefactor for triplets: -1.000000
Prefactor for quintets: +0.083333
singlets: lowest excitation 4728.4 cm^-1
  D_xx, D_yy, D_zz = +10.8745, +11.6955, +22.1406 cm^-1
  share of D = +10.8555, of E = -0.4105 cm^-1
  strongest state: Delta = 8088.69 cm^-1, axis z
    |m|^2 = 228877.49 cm^-2, D_zz = +14.1480 cm^-1
triplets: lowest excitation 2964.0 cm^-1
  D_xx, D_yy, D_zz = -18.0700, -21.8119, -6.6157 cm^-1
  share of D = +13.3253, of E = +1.8710 cm^-1
  strongest state: Delta = 2964.03 cm^-1, axis y
    |m|^2 = 39042.42 cm^-2, D_yy = -13.1721 cm^-1
quintets: lowest excitation 9756.9 cm^-1
  D_xx, D_yy, D_zz = +0.0000, +0.0000, +4.0809 cm^-1
  share of D = +4.0809, of E = +0.0000 cm^-1
  strongest state: Delta = 11756.86 cm^-1, axis z
    |m|^2 = 575743.37 cm^-2, D_zz = +4.0809 cm^-1
Total D_xx, D_yy, D_zz = -7.1954, -10.1163, +19.6058 cm^-1
Trace of total tensor = +2.2941 cm^-1
Principal axes (X, Y, Z) = x y z
D = +28.2617 cm^-1, E = +1.4605 cm^-1, E/D = 0.0517
D = +847.26 GHz, E = +43.78 GHz
Second-order levels relative to E_0 (cm^-1): [-78.346  -51.5448 -48.6239]
Splittings above lowest level, second order (cm^-1): [26.8012 29.7221]
Splittings above lowest level, full diagonalization (cm^-1): [31.6109 34.5851]
Relative deviation, full coupling: 0.16361
Relative deviation, coupling x 0.10: 0.015857
Relative deviation, coupling x 0.05: 0.007909
Low-symmetry test tensor (cm^-1), rows x, y, z:
  +2.8053  -8.3729  -1.8476
  -8.3729  +2.0920  +1.8532
  -1.8476  +1.8532  -1.1692
```
